# Straight phase boundaries and a triple point on GaN(0001)

## Problem

A GaN(0001) surface at temperature $T$ exchanges gallium and hydrogen with its surroundings and is in equilibrium with the GaN crystal beneath it. Let

$$x=\mu_{\rm Ga}-g_{\rm Ga},\qquad y=\mu_{\rm H}-\varepsilon_{\rm H},$$

where $g_{\rm Ga}$ is the free energy per atom of bulk Ga at $T$, and $\varepsilon_{\rm H}$ is half the energy of an H$_2$ molecule at 0 K, zero-point energy included. Three model reconstructions are formed by adding atoms to the ideal bare surface. All amounts refer to one 2×2 cell.

- Phase A: one Ga adatom, $e_A=-2.0$ eV.
- Phase B: three H atoms on surface Ga atoms, $e_B=-4.4$ eV.
- Phase C: one N adatom carrying an H atom, and one further H on a surface Ga atom, $e_C=-2.5$ eV.

Here $e_i$ is the grand potential relative to the bare surface at $x=y=0$. The energies are round model parameters. The compositions obey electron counting: the four Ga dangling bonds hold 3/4 electron each, three in all. Phases A and B then have $3+3=6$ electrons for three bonds, and phase C has $3+5+2=10$ for five.

Take the free energy of each phase as fixed at given $T$. Show that the boundaries in the $(x,y)$ plane are straight and find their slopes. Is there a triple point in the window $-1.2\ {\rm eV}<x<0$, and if so, at what H$_2$ pressure does it lie at 1300 K?

The upper end of the window is coexistence with bulk Ga. The lower end comes from a rough formation energy of GaN, $H_f=-1.2$ eV per pair.

## A tempting solution

The surface exchanges Ga and H, so one counts the Ga and H atoms that each phase has taken up. Nitrogen is not among the exchanged species, and its cost is already contained in $e_C$. This gives

$$\Omega_A=-2.0-x,\qquad \Omega_B=-4.4-3y,\qquad \Omega_C=-2.5-2y,$$

in eV. All three are linear, so the boundaries are straight. Equating B and C gives $y=-1.9$ eV, a horizontal line. Equating A and B gives $x=2.4+3y=-3.3$ eV.

The triple point would thus lie far below $x=-1.2$ eV. Phase C would need $y<-1.9$ eV to beat B, and $x<0.5+2y<-3.3$ eV to beat A as well, so it would never appear in the window.

## Where it fails

The expression for $\Omega_C$ is right at $x=0$ and wrong elsewhere. The N adatom has to come from somewhere, at a cost $\mu_{\rm N}$. Equilibrium with the crystal requires

$$\mu_{\rm Ga}+\mu_{\rm N}=g_{\rm GaN},$$

where $g_{\rm GaN}$ is the free energy of bulk GaN per pair. When $x$ is lowered, $\mu_{\rm N}$ rises by the same amount, and nitrogen becomes cheaper to place on the surface. The tempting solution froze $\mu_{\rm N}$ at its value for $x=0$ while it varied $x$. An added N atom therefore counts as one missing Ga atom, and the quantity to count is the excess of Ga over N.

## The grand potential

Consider a slab of $M$ cells with total free energy $G$ and atom numbers $N_{\rm Ga},N_{\rm N},N_{\rm H}$. At fixed temperature, area and chemical potentials, the stable surface minimizes the free energy of slab and reservoirs together. Taking $N$ atoms from a reservoir lowers the reservoir's free energy by $N\mu$, so the quantity to minimize is

$$\frac{1}{M}\left[G-N_{\rm Ga}\mu_{\rm Ga}-N_{\rm N}\mu_{\rm N}-N_{\rm H}\mu_{\rm H}\right].$$

The work $pV$ of the surface layer is dropped. For a layer 0.3 nm thick at 300 Torr it is about $3\times10^{-5}$ eV per cell.

Insert $\mu_{\rm N}=g_{\rm GaN}-\mu_{\rm Ga}$ and collect the terms in $\mu_{\rm Ga}$:

$$\frac{1}{M}\left[G-N_{\rm N}g_{\rm GaN}-(N_{\rm Ga}-N_{\rm N})\mu_{\rm Ga}-N_{\rm H}\mu_{\rm H}\right].$$

Adding $n$ bulk pairs to the slab raises $G$ by $n\,g_{\rm GaN}$ and both $N_{\rm Ga}$ and $N_{\rm N}$ by $n$. The bracket does not change, so the slab thickness drops out. The ideal bare slab has $N_{\rm Ga}=N_{\rm N}$ and no H. Its value is a constant $\Omega_0$, which also contains the back face common to all slabs. Subtract it and define

$$a=\frac{N_{\rm Ga}-N_{\rm N}}{M},\qquad h=\frac{N_{\rm H}}{M}.$$

With $\mu_{\rm Ga}=g_{\rm Ga}+x$ and $\mu_{\rm H}=\varepsilon_{\rm H}+y$, the result is

$$\boxed{\Omega_i=e_i-a_i x-h_i y},\qquad
e_i=\frac{G_i-N_{\rm N}g_{\rm GaN}}{M}-a_i g_{\rm Ga}-h_i\varepsilon_{\rm H}-\Omega_0 .$$

Dividing by $M$ matters: phases computed in cells of different size must be compared per equal area.

## The boundaries

Two phases coexist where $\Omega_i=\Omega_j$. Moving the potentials to one side gives

$$(a_i-a_j)\,x+(h_i-h_j)\,y=e_i-e_j .$$

At fixed $T$ the coefficients and the right side are constants, so this is a straight line. For $h_i\ne h_j$, solving for $y$ and differentiating gives

$$\boxed{\frac{dy}{dx}=-\frac{a_i-a_j}{h_i-h_j}} .$$

The energies set the position of the line but not its direction. If $h_i=h_j$ and $a_i\neq a_j$, the line is vertical; if $a_i=a_j$ and $h_i\neq h_j$, it is horizontal. If both are equal, $\Omega_i-\Omega_j=e_i-e_j$ everywhere, and there is no boundary line: one phase is lower throughout unless the energies coincide.

The composition points $c=(a,h)$ are $(1,0)$ for A, $(0,3)$ for B and $(-1,2)$ for C. The slopes follow:

- A|B: $-(1-0)/(0-3)=1/3$.
- A|C: $-(1+1)/(0-2)=1$.
- B|C: $-(0+1)/(3-2)=-1$.

The tempting solution, with $a_C=0$, gave $1/2$ and $0$ for the last two.

The bare surface, with $\Omega=0$, supplies the special cases. It meets A on the vertical line $x=-2.0$ eV and B on the horizontal line $y=-4.4/3=-1.467$ eV. For $x>-2.0$ eV phase A lies below it, so the bare surface is not stable anywhere in the window.

## The triple point

The corrected grand potentials, in eV, are

$$\Omega_A=-2.0-x,\qquad \Omega_B=-4.4-3y,\qquad \Omega_C=-2.5+x-2y .$$

From $\Omega_A=\Omega_B$ one finds $x=2.4+3y$. From $\Omega_A=\Omega_C$ one finds $2x=0.5+2y$, or $x=0.25+y$. Equating the two expressions gives $2y=-2.15$, so that

$$\boxed{x_0=-0.825\ {\rm eV},\qquad y_0=-1.075\ {\rm eV}} .$$

All three grand potentials then equal $-1.175$ eV per cell:

$$-2.0+0.825=-4.4+3.225=-2.5-0.825+2.150=-1.175 .$$

This is a gain relative to the bare surface, not an absolute surface energy. The point lies inside the window. A numerical map of the lowest grand potential, made from slabs of different thickness and cell size, places the meeting of the three regions at $(-0.826,-1.075)$ eV on a grid of spacing 0.002 eV.

In general, subtracting the equation of phase 1 from those of phases 2 and 3 leaves two linear equations for $x$ and $y$, with determinant

$$D=(a_2-a_1)(h_3-h_1)-(a_3-a_1)(h_2-h_1).$$

Its magnitude is twice the area of the triangle formed by the composition points. Here $D=(-1)(2)-(-2)(3)=4$. A unique crossing exists if the three compositions are not collinear.

If they are collinear but distinct, the boundaries are parallel. Replace C, for example, by a hypothetical phase with $(a,h)=(-1,6)$ and $e=-6.0$ eV. Its boundary with B is $x-3y=1.6$ eV, while A|B is $x-3y=2.4$ eV. Phase B fills the strip between them and no triple point exists. Parallel lines could coincide for specially matched energies, and the three phases would then coexist along a whole line.

## Which half of each line is real

A line $\Omega_i=\Omega_j$ is a phase boundary where the third phase $k$ lies higher. Start at the triple point and move by $s\,d$, with $s>0$ and $d$ a direction along the line. Each $\Omega$ changes by $-s\,d\cdot c$, so

$$\Omega_k-\Omega_i=-s\,d\cdot(c_k-c_i).$$

The real half has $d\cdot(c_k-c_i)<0$. This product cannot vanish for non-collinear compositions: $d$ is perpendicular to $c_j-c_i$, and would have to be perpendicular to $c_k-c_i$ too. Each line thus contributes one half, and all three phases are stable somewhere near the crossing.

- A|B runs along $(3,1)$, since $(3,1)\cdot(-2,2)=-4$. It reaches $x=0$ at $y=-0.800$ eV.
- A|C runs along $(-1,-1)$, since $(-1,-1)\cdot(-1,3)=-2$. It reaches $x=-1.2$ eV at $y=-1.450$ eV.
- B|C runs along $(-1,1)$, since $(-1,1)\cdot(1,-3)=-4$. It reaches $x=-1.2$ eV at $y=-0.700$ eV.

Phase A therefore occupies the Ga-rich, hydrogen-poor side, phase B the hydrogen-rich top, and phase C a wedge on the N-rich side. Both boundaries of B rise from the triple point, so B has no stable region below $y_0$.

## Hydrogen pressure

If the surface is in equilibrium with H$_2$ gas, $\mu_{\rm H}=\tfrac12\mu_{{\rm H}_2}$. For an ideal gas of $N$ molecules with one-molecule partition function $z$, $\mu_{{\rm H}_2}=-kT\ln(z/N)$, measured from the molecular ground state. Here $z=(V/\lambda^3)z_{\rm rot}z_{\rm vib}$, with $\lambda=h_{\rm P}/\sqrt{2\pi mkT}$, $m$ the molecular mass and $h_{\rm P}$ Planck's constant. Since $V/N=kT/p$,

$$y=-\frac{kT}{2}\ln\!\left[\frac{kT}{p\lambda^3}\,z_{\rm rot}z_{\rm vib}\right].$$

The rotational factor is $z_{\rm rot}=\tfrac12\sum_J(2J+1)e^{-B_{\rm r}J(J+1)/kT}$; the half accounts for identical nuclei at high temperature, with the nuclear-spin multiplicity left out. The vibrational factor is $z_{\rm vib}=1/(1-e^{-\hbar\omega/kT})$. Rough molecular constants are used: $B_{\rm r}=60$ cm$^{-1}$ and a vibration of 4400 cm$^{-1}$. The anharmonic, non-rigid levels of real H$_2$ lower $y$ by about 0.002 eV at 1300 K and raise the pressures found below by about 4%, from 122 to 126 Torr at the triple point.

At 1300 K, $kT=0.1120$ eV, and 300 Torr gives $y=-1.0245$ eV. Explicit sums over box, ortho/para rotational and vibrational levels give the same value to the digits shown. Only $p$ changes at fixed $T$, so the pressure at the triple point is

$$p_0=300\ {\rm Torr}\times\exp\!\left[\frac{2(-1.0750+1.0245)}{0.1120}\right]\approx 122\ {\rm Torr}.$$

At 300 Torr the surface sits $0.0505$ eV above $y_0$. Going from N-rich to Ga-rich conditions, it changes from C to B at $x=-0.825-0.0505\approx-0.88$ eV, and from B to A at $x=-0.825+3(0.0505)\approx-0.67$ eV. Below 122 Torr the model passes directly from C to A, as long as $y>-1.450$ eV, which corresponds to about 0.15 Torr. At still lower pressure only A remains in the window.

## When a boundary bends

Straightness rests on fixed composition. If the mean composition of a phase responds to the potentials, then at fixed $T$

$$d\Omega=-\langle a\rangle\,dx-\langle h\rangle\,dy .$$

Staying on a boundary requires $d\Omega_i=d\Omega_j$, which gives the slope rule again with mean excesses. It is now a local rule.

As an example, let B be replaced by independent cells holding $n=0$ to 4 H atoms, with energies $E_n=0,-1.5,-3.0,-4.4,-4.9$ eV:

$$\Omega_v=-kT\ln\sum_{n=0}^{4}\binom4n e^{-(E_n-ny)/kT},\qquad \frac{d\Omega_v}{dy}=-\langle n\rangle .$$

On the boundary with A, $-2.0-x=\Omega_v(y)$. Differentiation gives $dx=\langle n\rangle dy$, or $dy/dx=1/\langle n\rangle$. At $y=-1.500$ eV the mean is 1.655 and the slope 0.604; at $y=-1.075$ eV they are 2.923 and 0.342. The first of these points lies at $x=-2.0-\Omega_v\approx-1.72$ eV, outside the window, and serves only to show the bending. The boundary is curved, but near the triple-point value of $y$ its slope is close to the fixed-composition value $1/3$.

## How far the numbers can be trusted

A temperature near 1300 K and a hydrogen pressure of some hundred Torr are rough typical conditions for metal-organic vapour deposition of GaN. The surface energies, however, are chosen numbers. At fixed $T$, a constant correction to any $e_i$ shifts lines without turning them, so the slopes are robust while the triple point is not. Three omitted effects, estimated at 1300 K, move it as follows.

- Hydrogen vibrations, with rough modes of 1900, 600 and 600 cm$^{-1}$ for Ga–H and 3300, 800 and 800 cm$^{-1}$ for N–H, change the energies by $-0.121$ eV per Ga–H and $+0.045$ eV per N–H, if the round $e_i$ are read as purely electronic energy differences, with no zero-point energy on the surface or in H$_2$. Half the zero-point energy of H$_2$ is then subtracted for each H atom. The triple point moves to $(-0.950,-1.237)$ eV, or about 7 Torr.
- Fully random placement of H on three quarters of the Ga sites lowers $e_B$ by 0.252 eV. This alone gives about 13 Torr. The adatoms of A and C have a placement entropy too: for non-overlapping adatoms at quarter coverage it lowers $e_A$ and $e_C$ by about 0.11 eV each, and all three placement terms together give about 33 Torr.
- Bulk Ga is liquid at 1300 K. If it is crudely described by three harmonic modes per atom, and those of the Ga adatom are 30% softer, $e_A$ falls by $3kT\ln(1/0.7)=0.120$ eV in the classical limit. This alone, with $e_C$ held fixed, gives about 210 Torr. The extra entropy of the real liquid, which the harmonic picture misses, lowers $g_{\rm Ga}$ by roughly 0.2 eV. That raises $e_A$ and lowers $e_C$ by the same amount. Since $\Omega_A+\Omega_C=2\Omega_B$ gives $y_0=(2e_B-e_A-e_C)/4$, the change cancels: it moves $x_0$ but not the pressure.

With the placement entropy of B only, the three effects together give $(-1.11,-1.33)$ eV and about 1 Torr; with that of A and C included, about 3 Torr. Either is far below the simple result. The thermal free energies of bulk Ga, bulk GaN and the N adatom also enter $e_C$ and are left out of this estimate. Rough harmonic estimates suggest that they lower $e_C$ by several tenths of an eV, which would push the pressure back up; the part that comes from bulk Ga is offset in $e_A$ and drops out of $y_0$. Each 0.1 eV by which the sum $e_A+e_C$ falls raises $y_0$ by 0.025 eV, and with it the pressure by a factor of about 1.6. The value 122 Torr belongs to the stated model and is not a prediction for a reactor.

The transitions are also not sharp if cells switch independently. Across A|B at fixed $x$, the population ratio varies as $e^{3y/kT}$. Going from 10% to 90% of phase B changes this ratio by a factor 81, which needs $\Delta y=(2\ln 9)kT/3=0.164$ eV. That exceeds the 0.0505 eV between the operating line and the triple point. With independent cells of the three kinds, phase B therefore makes up at most about 55% of the surface on the 300 Torr line.

Nitrogen sets a further limit. At the triple point its chemical potential, relative to half an N$_2$ molecule at 0 K, is $H_f-x_0=-1.2+0.825=-0.375$ eV, if thermal changes in the formation energy are ignored. The ideal-gas formula would then demand an N$_2$ pressure of order $10^{11}$ Torr, far outside its own validity. The surface therefore cannot be in equilibrium with N$_2$ gas under growth conditions. The model assumes that N$_2$ formation is kinetically blocked and that surface and crystal remain in local equilibrium; $x$ is then an effective measure of the Ga-to-N supply.

Finally, other reconstructions are left out. Any of them with a grand potential below $-1.175$ eV per cell at $(x_0,y_0)$ would cover this triple point and replace it by one or more others, which may all lie outside the window. The numerical output below lists the remaining values.

## Calculated quantities

```
T = 1300 K, kT = 0.1120 eV, H2 pressure = 300 Torr
GaN formation energy (rough) = -1.2 eV
Ga adatom: a = 1, h = 0, e = -2.0 eV per 2x2
3 Ga-H: a = 0, h = 3, e = -4.4 eV per 2x2
N-H + Ga-H: a = -1, h = 2, e = -2.5 eV per 2x2
determinant of the triple-point system = 4.0
Ga adatom | 3 Ga-H: slope = 0.3333, real half along (x,y) = (0.949, 0.316)
Ga adatom | N-H + Ga-H: slope = 1.0000, real half along (x,y) = (-0.707, -0.707)
3 Ga-H | N-H + Ga-H: slope = -1.0000, real half along (x,y) = (-0.707, 0.707)
triple point: x = -0.8250 eV, y = -1.0750 eV
Omega there = -1.1750 eV per 2x2 = -3.31 eV/nm2
2x2 area (lattice constant 0.32 nm) = 0.355 nm2
triple point from map: x = -0.826, y = -1.075 eV
bare | Ga adatom: vertical at x = -2.000 eV
bare | 3 Ga-H: horizontal at y = -1.467 eV
3 Ga-H | Ga adatom at x = 0: y = -0.800 eV
Ga adatom | N-H + Ga-H at x = -1.2: y = -1.450 eV
3 Ga-H | N-H + Ga-H at x = -1.2: y = -0.700 eV
H2 pressure at triple point = 121.7 Torr
y at operating pressure = -1.0245 eV
y from explicit level sums = -1.0245 eV
y change per decade of pressure = 0.1290 eV
operating line: N-H + Ga-H to 3 Ga-H at x = -0.876 eV
operating line: 3 Ga-H to Ga adatom at x = -0.673 eV
variable coverage, energies for 0-4 H (eV): [0.0, -1.5, -3.0, -4.4, -4.9]
  y = -1.500 eV: mean h = 1.655, slope = 0.6043
  y = -1.075 eV: mean h = 2.923, slope = 0.3421
vibrational shift per Ga-H = -0.121 eV, per N-H = 0.045 eV
random H sites: -0.252 eV per 2x2
softer Ga adatom: -0.120 eV per 2x2
triple with H vibrations: x = -0.950, y = -1.237 eV, p = 6.71 Torr
triple with random H sites: x = -0.951, y = -1.201 eV, p = 12.8 Torr
triple with Ga adatom modes 30% softer: x = -0.855, y = -1.045 eV, p = 208 Torr
triple with all three: x = -1.106, y = -1.333 eV, p = 1.21 Torr
e of Ga adatom +0.1 eV: dx = +0.025, dy = -0.025 eV
e of 3 Ga-H +0.1 eV: dx = +0.050, dy = +0.050 eV
e of N-H + Ga-H +0.1 eV: dx = -0.075, dy = -0.025 eV
10-90% mixing width in y, 3 Ga-H | Ga adatom = 0.164 eV
pV of a 0.3 nm layer = 2.7e-05 eV per 2x2
N chemical potential at triple point = -0.375 eV
formal N2 equilibrium pressure = 10^10.7 Torr
```
